\section*{Room-Temperature Emission Time of a 0.57 eV Trap in GaN}

\section*{Problem}

A GaN transistor is held in its off state, where electrons are caught by traps near the channel. When it is switched on, the trapped negative charge still repels channel electrons, and the drain current is too low until the traps have emptied. This is current collapse. Measurements of the emptying rate at several temperatures have given an electron trap the Arrhenius signature
\[
E=0.57\ \text{eV},\qquad \sigma=10^{-15}\ \text{cm}^2 .
\]

(a) Estimate the emission time $\tau$ of this trap at 300 K.

(b) How long does the current take to make up 90 \% of its loss, and how much does it regain during a pulse of 1 $\mu$s?

(c) Which neglected effects could change the answer by more than a few per cent?

Use these rough typical values for GaN: band mass $m=0.20$ electron masses, static relative permittivity $\varepsilon=9$, band gap 3.4 eV.

\section*{Conventions}

The algebra uses atomic units, $\hbar=m_e=e=4\pi\varepsilon_0=1$, so $m$ is the mass ratio. The thermal energy is $\Theta=k_{\mathrm B}T$, which leaves $k$ free for the wave number. Energies are counted from the conduction-band edge; the trap level lies at $-E$ and the chemical potential is $\mu$. The band is first taken as parabolic and isotropic, the field at the trap as weak, and the electron gas as dilute. The cross section multiplies the mean thermal speed.

\section*{Solution of (a)}

\subsection*{Capture by an empty trap}

Emission is hard to calculate directly, but in equilibrium it must balance capture, which is simple. An electron of speed $v=k/m$ sweeps out the volume $\sigma v$ per unit time. With two spin states, the number of band states per unit volume between $k$ and $k+dk$ is
\[
2\,\frac{4\pi k^2\,dk}{(2\pi)^3}=\frac{k^2}{\pi^2}\,dk .
\]
In a dilute gas each is occupied with probability $e^{(\mu-k^2/2m)/\Theta}$. An empty trap therefore captures at the rate
\[
C=\frac{\sigma}{\pi^2 m}\,e^{\mu/\Theta}\int_0^\infty k^3e^{-k^2/2m\Theta}\,dk .
\]
Put $y=k^2/(2m\Theta)$. Then $k\,dk=m\Theta\,dy$ and $k^3dk=2m^2\Theta^2\,y\,dy$. Since $\int_0^\infty y\,e^{-y}dy=1$,
\begin{equation}
C=\frac{2m\sigma\Theta^2}{\pi^2}\,e^{\mu/\Theta}.
\label{capture}
\end{equation}

The same result can be written with the electron density,
\[
n=\frac{e^{\mu/\Theta}}{\pi^2}\int_0^\infty k^2e^{-k^2/2m\Theta}dk
=\frac{e^{\mu/\Theta}}{\pi^2}\,\frac{\sqrt\pi}{4}(2m\Theta)^{3/2}
=N_c\,e^{\mu/\Theta},
\]
where
\[
N_c=2\left(\frac{m\Theta}{2\pi}\right)^{3/2}
\]
is the effective density of states. Because $C=\sigma\langle v\rangle n$, the mean speed is
\[
\langle v\rangle=\frac{C}{\sigma n}
=\frac{2m\Theta^2}{\pi^2}\,\frac{4\pi^{3/2}}{(2m\Theta)^{3/2}}
=\sqrt{\frac{8\Theta}{\pi m}} .
\]

\subsection*{Occupation and detailed balance}

Let the empty trap have $g_0$ states and the filled trap $g_1$. Their grand-canonical weights are $g_0$ and $g_1e^{(\mu+E)/\Theta}$, because the added electron has energy $-E$. The filled fraction $f$ obeys
\[
\frac{f}{1-f}=\frac{g_1}{g_0}\,e^{(\mu+E)/\Theta}.
\]
In equilibrium the flow out of filled traps equals the flow into empty ones, $e_nf=C(1-f)$. Hence
\begin{equation}
e_n=C\,\frac{1-f}{f}
=\frac{g_0}{g_1}\,\frac{2m\sigma\Theta^2}{\pi^2}\,e^{-E/\Theta}
=\frac{g_0}{g_1}\,\sigma\langle v\rangle N_c\,e^{-E/\Theta}.
\label{emission}
\end{equation}
The chemical potential has cancelled: the emission rate does not depend on how many electrons the dilute band holds. It therefore also applies after the electrons have been swept away, provided the lattice stays at $T$.

As a test, $C$ was integrated numerically with Fermi--Dirac occupation and combined with the two trap weights, for $\mu$ at 12, 16 and 20 $\Theta$ below the band edge. All three rates agreed with (\ref{emission}) to better than one part in $10^5$.

\subsection*{What the signature contains}

Should a degeneracy ratio now be inserted? Suppose that the depth shifts with temperature as $E_0-\alpha T$, and that capture needs an activation energy $B$, so that the cross section is $s\,e^{-B/\Theta}$. Equation (\ref{emission}) becomes
\[
e_n=\frac{2m\Theta^2}{\pi^2}\,
\underbrace{s\,\frac{g_0}{g_1}\,e^{\alpha/k_{\mathrm B}}}_{\sigma}\;
e^{-(E_0+B)/\Theta},
\]
because $\alpha T/\Theta=\alpha/k_{\mathrm B}$ does not depend on temperature. A plot of $\ln(e_n/T^2)$ against $1/\Theta$ is a straight line. Its slope gives $E=E_0+B$, and its intercept gives the marked product as $\sigma$. The degeneracy ratio is thus already in the measured $\sigma$, and (\ref{emission}) is to be used with $g_0/g_1=1$.

The signature need not equal the microscopic values. Take $E_0=0.50$ eV, $\alpha=10^{-4}$ eV/K, $B=0.07$ eV, $g_0/g_1=1/2$ and $s=6.27\times10^{-16}$ cm$^2$. Then $E=0.57$ eV. At 300 K, $\alpha T/\Theta=0.03/0.02585=1.16$, so
\[
\sigma=6.27\times10^{-16}\times\tfrac12\times e^{1.16}
=1.0\times10^{-15}\ \text{cm}^2 .
\]
This is the signature of the problem, yet at 300 K the level is 0.47 eV deep and the true cross section is $4.2\times10^{-17}$ cm$^2$. The emission time is the same.

\subsection*{Numbers}

At 300 K, $\Theta=0.02585$ eV and $E/\Theta=22.05$. With $m=0.20$,
\[
\langle v\rangle=2.406\times10^{7}\ \text{cm/s},\qquad
N_c=2.244\times10^{18}\ \text{cm}^{-3}.
\]
The prefactor is
\[
\sigma\langle v\rangle N_c
=10^{-15}\times2.406\times10^{7}\times2.244\times10^{18}
=5.40\times10^{10}\ \text{s}^{-1},
\]
and the Boltzmann factor is $e^{-22.05}=2.66\times10^{-10}$. Therefore
\[
e_n=5.40\times10^{10}\times2.66\times10^{-10}=14.4\ \text{s}^{-1},
\qquad
\tau=\frac1{e_n}\approx70\ \text{ms}=0.070\ \text{s}.
\]
The emission time is several tens of milliseconds. A fast attempt rate and a very small chance of success per attempt combine to give a time that is long on the scale of a circuit.

If $\sigma$ is instead defined with the root-mean-square speed $\sqrt{3\Theta/m}$, the result is 64 ms. A signature should be put back into the same prefactor with which it was extracted; the choice then cancels, since the measured rate is merely being reconstructed.

\section*{Solution of (b)}

Away from equilibrium the filled fraction obeys
\[
\frac{df}{dt}=C(1-f)-e_nf=C-(e_n+C)f .
\]
For constant $C$ the stationary value is $f_\infty=C/(e_n+C)$. The deviation from it satisfies $d(f-f_\infty)/dt=-(e_n+C)(f-f_\infty)$, so
\begin{equation}
f(t)=f_\infty+\left[f(0)-f_\infty\right]e^{-(e_n+C)t}.
\label{transient}
\end{equation}
If no free electrons are near the trap, $C=0$ and $f=f(0)e^{-t/\tau}$. If all traps are alike and the trapped charge is small, the lost current is proportional to that charge, and the current recovers with the same $\tau$. The recovered fraction is $1-e^{-t/\tau}$. It reaches 90 \% when $e^{-t/\tau}=1/10$:
\[
t_{90}=\tau\ln10=69.7\times2.303\approx160\ \text{ms}.
\]
During 1 $\mu$s $=10^{-3}$ ms, the recovered fraction is nearly $t/\tau=10^{-3}/69.7=1.4\times10^{-5}$. At 300 K and low field, such a pulse sees the trapped charge as frozen.

\subsection*{When recapture matters}

With unit degeneracy ratio and a constant cross section, $C=\sigma\langle v\rangle n$ equals $e_n$ at the density
\[
n_1=N_ce^{-E/\Theta}
=2.244\times10^{18}\times2.66\times10^{-10}
\approx6\times10^{8}\ \text{cm}^{-3}.
\]
At $n=n_1$, (\ref{transient}) gives $f_\infty=1/2$ and a relaxation time $\tau/2\approx35$ ms. The transient is faster, but half of the traps stay filled. The simple answer thus needs $n\ll n_1$ at the trap itself. It does not describe a trap immersed in the conducting channel.

The signature fixes emission, but not capture, which involves the true cross section. For the microscopic trap described above, the two rates are equal at
\[
n=\frac{e_n}{\sigma_{\text{true}}\langle v\rangle}
=\frac{14.35}{4.18\times10^{-17}\times2.406\times10^{7}}
\approx1.4\times10^{10}\ \text{cm}^{-3},
\]
which is 24 times $n_1$. The limit on stray electrons is therefore less certain than the emission time.

\section*{Solution of (c)}

\subsection*{Temperature and trap parameters}

From (\ref{emission}), $\ln\tau=\text{const}-2\ln T+E/(k_{\mathrm B}T)$, and hence
\[
\frac{d\ln\tau}{dT}=-\frac1T\left(2+\frac E\Theta\right)
=-\frac{24.05}{300\ \text{K}}=-0.080\ \text{K}^{-1}.
\]
Near 300 K, each kelvin of heating shortens $\tau$ by about 8 \%. Larger steps need the full formula: it gives 2.2 ms at 350 K and 0.16 ms at 400 K.

If $\sigma$ is held fixed, an error $\delta E$ in the depth multiplies $\tau$ by $e^{\delta E/\Theta}$. For $\delta E=0.05$ eV this factor is $e^{1.93}\approx6.9$, and $\tau$ becomes 482 ms for a depth of 0.62 eV or 10 ms for 0.52 eV. An error in $\sigma$ alone enters in inverse proportion.

In an Arrhenius fit, however, the two errors are linked. Suppose that the rate is well known at a temperature $T_0$ in the middle of the measured range. A change of slope then turns the line about that point, and
\[
\frac{\tau_{\text{new}}(T)}{\tau(T)}
=\exp\left[\frac{\delta E}{k_{\mathrm B}}
\left(\frac1T-\frac1{T_0}\right)\right].
\]
For $T_0=340$ K and $T=300$ K, the exponent is $1.93\,(1-300/340)=0.23$. The same 0.05 eV now changes $\tau$ by a factor of 1.26 instead of 6.9. A signature predicts best near the temperatures at which it was measured.

In a real device the traps may also differ in depth, and the recovery is then no longer a single exponential. For a Gaussian spread with a standard deviation of 0.03 eV about 0.57 eV, averaging $1-e^{-e_nt}$ over the depths raises the time for 90 \% recovery from 160 to about 320 ms. The time for 63 \% recovery hardly changes, from 70 to 75 ms. The slow tail comes from the deepest traps.

\subsection*{Field at a trap that becomes positive}

A donor-like trap leaves a positive charge behind. Along a direction whose cosine with the downhill direction is $u>0$, the departing electron has potential energy
\[
U(r)=-\frac1{\varepsilon r}-Fur ,
\]
where $F$ is the field. The top of the barrier follows from $U'(r)=1/(\varepsilon r^2)-Fu=0$, so $r=1/\sqrt{\varepsilon Fu}$. Both terms of $U$ then equal $-\sqrt{Fu/\varepsilon}$, and the barrier is lowered by $2\sqrt{Fu/\varepsilon}$. This is the Poole--Frenkel effect.

Let $\gamma=2\sqrt{F/\varepsilon}/\Theta$. Assume that all directions of escape are equally likely at zero field and that the uphill half keeps its zero-field rate. The rate is then multiplied by
\[
G_+=\frac12+\frac12\int_0^1e^{\gamma\sqrt u}\,du .
\]
With $x=\sqrt u$ and $du=2x\,dx$, integration by parts gives
\[
\int_0^1 2x\,e^{\gamma x}dx
=2\left[\frac{x e^{\gamma x}}{\gamma}-\frac{e^{\gamma x}}{\gamma^2}\right]_0^1
=\frac{2\left[1+(\gamma-1)e^\gamma\right]}{\gamma^2},
\]
and so
\begin{equation}
G_+=\frac12+\frac{1+(\gamma-1)e^\gamma}{\gamma^2}.
\label{charged}
\end{equation}
For small $\gamma$, expanding the integrand gives $G_+\approx1+\gamma/3$. In this model the correction starts as $\sqrt F$, so even weak fields count. At 0.1 MV/cm the lowering is 0.080 eV, $\gamma\approx3.1$ and $G_+=5.4$; the emission time drops to 13 ms. A field of 0.025 MV/cm is enough to halve it.

These numbers are rough. The picture is classical, yet at 0.1 MV/cm the lowering of 80 meV exceeds the effective Rydberg energy $m/2\varepsilon^2=34$ meV, and the barrier top at 4.0 nm lies within two effective Bohr radii of 2.4 nm each. An electron that sets out uphill can turn round and escape over the lowered barrier, which raises the gain. Frequent scattering on the way out reduces it and makes the correction linear in $F$ at weak field. At 0.1 MV/cm these two models give gains of about 10 and 3. Both assume, as does (\ref{charged}), that an electron which fails to cross the barrier falls back into the deep level. In the diffusive model this means a capture coefficient near the diffusion limit, $2\times10^{-5}$ to $2\times10^{-4}$ cm$^3$/s for mobilities of 100 to 1000 cm$^2$/Vs, whereas here $\sigma\langle v\rangle=2.4\times10^{-8}$ cm$^3$/s. If the step into the deep level is that slow, the electron escapes even without a field, and the diffusive gain at 0.1 MV/cm falls to about 1.01. The value 3 is therefore not a lower bound. A fast electron may also outrun the response of the lattice and feel a permittivity below the static one, which strengthens the effect. With a permittivity of 5.3, roughly the high-frequency value for GaN, the larger of the two gains rises from about 10 to about 20.

\subsection*{Field at a trap that becomes neutral}

An acceptor-like trap is neutral after emission, and this Coulomb lowering is absent. The electron can still be lifted part of the way by heat and tunnel through the rest. At energy $w$ below the band edge it meets a triangular barrier of height $w-Fx$ and width $w/F$. The tunnelling exponent is
\[
2\int_0^{w/F}\!\!\sqrt{2m(w-Fx)}\,dx
=\frac{4\sqrt{2m}}{3}\,\frac{w^{3/2}}{F}.
\]
Relative to the band edge, thermal occupation at this energy is larger by $e^{w/\Theta}$. Take transmission as one above the edge, where the thermal weight is $\int_0^\infty e^{-y}dy=1$. Adding the paths below the edge, with $z=w/\Theta$, gives
\begin{equation}
G_0=1+\int_0^{E/\Theta}
\exp\left[z-\frac{4\sqrt{2m}}{3}\,\frac{\Theta^{3/2}}{F}\,z^{3/2}\right]dz .
\label{neutral}
\end{equation}
This is a one-dimensional scale estimate. It assumes that lattice vibrations supply electrons at every energy between the level and the edge, with equal attempt rates. At 0.1 MV/cm it gives $G_0=2.6$, which is too large: most of the gain comes from energies within about $\Theta$ of the edge, where the exponential tunnelling formula is not reliable.

At weak field a better estimate compares the density of band states at the trap, weighted by $e^{-w/\Theta}$ with $w$ now counted upwards from the edge, with and without the field. This weight is a sum over closed paths that last an imaginary time $1/\Theta$. Along them the time integral of the displacement is Gaussian with variance $1/(12m\Theta^3)$, so the field multiplies the weight by
\[
\exp\left(\frac{F^2}{24\,m\,\Theta^3}\right).
\]
If the capture matrix element does not depend on energy, this is also the gain in the emission rate. At 0.1 MV/cm it is only 1.10, and the emission time is 64 ms. A deep level exchanges its energy through many phonons, however, and that transition rate does depend on energy. In a one-mode model with phonon energies of 0.04 to 0.09 eV and lattice relaxation energies of 0.1 to 1 eV, the gain at 0.1 MV/cm lies between about 1.05 and 2, the larger values belonging to weak relaxation. At 1 MV/cm this weak-field factor no longer applies. Equation (\ref{neutral}) then gives a gain of $4\times10^4$; its prefactor is not reliable, so this shows only that the emission time falls by orders of magnitude.

\subsection*{Effects that stay small}

For a nonparabolic band, let $k^2/2m=w(1+aw)$, where $w$ is now the energy above the edge. Since $v=dw/dk$, the capture integral contains $k^2v\,dk=k^2dw$, and
\[
\int_0^\infty 2m(w+aw^2)e^{-w/\Theta}dw
=2m\Theta^2(1+2a\Theta).
\]
With the two-band estimate $a=(1-m)^2/(3.4\ \text{eV})=0.19$ eV$^{-1}$, the rate rises by 1 \%. Replacing the isotropic mass by 0.22 across the $c$ axis and 0.20 along it raises the rate by 7 \%, according to direct integration over $k$. Both figures hold the signature fixed. The 7 \% is a matter of the prefactor: it cancels if $\sigma$ was extracted with the same mass as is used to predict $\tau$.

The valence band could act in two ways. A filled trap can lose its electron to a free hole, but free holes are assumed absent here. An empty trap can be refilled by an electron lifted from the valence band, which needs $3.4-0.57=2.83$ eV. The Boltzmann factor for this is about $10^{-38}$ times that for electron emission, so refilling by this path is negligible in the dark.

\section*{A few cases}

Each row changes the stated condition and holds the rest fixed. The field rows hold at 300 K. They use (\ref{charged}) for the positive centre, with the uncertainty described above, and the weak-field factor for the neutral centre.

\begin{center}
\begin{tabular}{lr}
\hline
Case & $\tau$ (ms)\\
\hline
300 K, low field & 70\\
350 K & 2.2\\
400 K & 0.16\\
Depth 0.52 eV & 10\\
Depth 0.62 eV & 482\\
0.01 MV/cm, positive after emission & 47\\
0.01 MV/cm, neutral after emission & 70\\
0.1 MV/cm, positive after emission & 13\\
0.1 MV/cm, neutral after emission & 64\\
\hline
\end{tabular}
\end{center}

No times are given for 1 MV/cm. There tunnelling dominates for both kinds of trap; (\ref{charged}) leaves it out, and (\ref{neutral}) lacks a reliable prefactor. The numerical output below lists the gains from both formulas at 0.01, 0.1 and 1 MV/cm. Its values at 1 MV/cm are not used in the table, nor are its neutral-centre values at the two weaker fields, which are the overestimates discussed above.

\section*{Relation to a real transistor}

Electron traps with activation energies of roughly 0.5 to 0.6 eV are familiar in GaN transistors, including those with iron-doped buffers, so the depth is a typical one. The assumptions most at risk are low field and room temperature. Near the drain edge of the gate the off-state field can reach the order of 1 MV/cm, still below the rough breakdown field of 3 MV/cm; there the estimate fails by orders of magnitude. Recovery at low drain bias is a better match, but a residual 0.1 MV/cm could still shorten $\tau$ by a factor of up to roughly 20 for a trap that becomes positive (far less if the step out of the deep level limits the rate), and by a factor between about 1.05 and 2 for one that becomes neutral. Power dissipation can heat the channel by tens of kelvin or more, and 50 K at the trap shortens $\tau$ about thirtyfold. If the signature was itself measured in a strong field, part of the field effect is already in $E$ and $\sigma$, and the full gain must not be applied again. The value of 70 ms thus belongs to a trap at 300 K, in a weak field, with few free electrons around it. How weak depends on the trap: if it becomes positive, 0.01 MV/cm may already shorten $\tau$ by as much as about 60 \%, depending on how the electron escapes, how readily it is recaptured and which permittivity it feels, whereas for a trap that becomes neutral the change stays below about 10 \% up to 0.03 MV/cm in the models above.

\section*{Table of computed values}
\begin{verbatim}
Trap depth: 0.57 eV
Cross section: 1.0e-15 cm2
Temperature: 300 K
Band mass: 0.20 electron masses
Static relative permittivity: 9.0
Band gap: 3.4 eV
Thermal energy kT: 0.02585 eV
Ratio E/kT: 22.049
Mean thermal speed: 2.406e+07 cm/s
Effective density of states: 2.244e+18 cm^-3
Emission prefactor: 5.400e+10 1/s
Boltzmann factor: 2.657e-10
Emission rate: 14.35 1/s
Emission time: 69.7 ms = 0.0697 s
Time for 90 percent recovery: 160 ms
Fraction recovered in 1 us: 1.43e-05
Emission time with rms speed: 64.2 ms
Microscopic trap, depth extrapolated to 0 K: 0.50 eV
Microscopic trap, level shift: 1.0e-04 eV/K
Microscopic trap, capture barrier: 0.07 eV
Microscopic trap, degeneracy ratio g0/g1: 1/2 (input)
Microscopic trap, prefactor s: 6.27e-16 cm2
Microscopic trap, true depth at 300 K: 0.47 eV
Microscopic trap, true sigma at 300 K: 4.18e-17 cm2
Arrhenius fit, energy: 0.5700 eV
Arrhenius fit, cross section: 1.000e-15 cm2
Density where recapture equals emission: 5.96e+08 cm^-3
Fall of emission time per kelvin: 8.02 percent
Emission time at 350 K: 2.19 ms
Emission time at 400 K: 0.158 ms
Emission time for depth 0.52 eV: 10.1 ms
Emission time for depth 0.62 eV: 482 ms
Nonparabolicity a: 0.188 1/eV
Rate factor, nonparabolic band: 1.0097
Masses across and along c axis: 0.22, 0.20
Rate factor, anisotropic mass: 1.0660
log10 of hole/electron Boltzmann factors: -38.0
Field 0.01 MV/cm: Coulomb lowering 0.025 eV
  rate gain, charged centre: 1.48
  emission time, charged centre: 46.9 ms
  rate gain, neutral centre (tunnelling): 1.19
  emission time, neutral centre: 58.6 ms
Field 0.1 MV/cm: Coulomb lowering 0.080 eV
  rate gain, charged centre: 5.43
  emission time, charged centre: 12.8 ms
  rate gain, neutral centre (tunnelling): 2.55
  emission time, neutral centre: 27.3 ms
Field 1 MV/cm: Coulomb lowering 0.253 eV
  rate gain, charged centre: 1.63e+03
  emission time, charged centre: 0.0427 ms
  rate gain, neutral centre (tunnelling): 3.81e+04
  emission time, neutral centre: 0.00183 ms
Field that halves the time, charged centre: 0.0252 MV/cm
\end{verbatim}
